\section*{Bond alternation threshold in rings of $4n+2$ $\pi$ electrons}

\subsection*{Premises}

I want the condition under which a ring of $N=4n+2$ equivalent atoms, $n\ge 1$, lowers its ground-state energy by making its bonds alternately long and short. I work from five premises.

\begin{enumerate}
\item The nuclei are clamped, in the Born--Oppenheimer sense. The quantity I calculate is the adiabatic potential of the electronic ground state, and ``the ring alternates'' means that the minimum of this potential lies at unequal bond lengths.

\item Each site $m$, counted modulo $N$, carries one $\pi$ orbital $|m\rangle$. These orbitals are orthonormal and have a common site energy, which I set to zero. Hopping connects nearest neighbours. The ring holds $N$ $\pi$ electrons of spin $1/2$, which do not interact with one another.

\item I follow a single nuclear coordinate $u$. Bond $m$, between sites $m$ and $m+1$, has the length $r_0+\delta_m$ with $\delta_m=(-1)^m u$. The mean length $r_0$ is held fixed, and neighbouring bonds differ in length by $2|u|$. The pattern closes on itself because $N$ is even.

\item The hopping matrix element of bond $m$ is $-t_m$, with $t_m=t-a\delta_m$ and constants $t>0$, $a>0$. The hoppings are thus $t\pm au$, the larger one belonging to the shorter bond. I require $|au|<t$, so that both are positive.

\item The $\sigma$ frame contributes an energy $f\delta_m+\tfrac12 k\delta_m^2$ per bond. The force constant $k>0$ belongs to the $\sigma$ frame and does not include the response of the $\pi$ electrons.
\end{enumerate}

Since $\sum_m\delta_m=0$, the terms in $f$ cancel, and the $\sigma$ energy is
\begin{equation}
E_\sigma(u)=\tfrac12 Nku^2 .
\label{eq:sigma}
\end{equation}
The one-electron Hamiltonian is $h(u)=h_0+uV$, with
\begin{equation}
\begin{aligned}
h_0&=-t\sum_m\bigl(|m\rangle\langle m+1|+|m+1\rangle\langle m|\bigr),\\
V&=a\sum_m(-1)^m\bigl(|m\rangle\langle m+1|+|m+1\rangle\langle m|\bigr).
\end{aligned}
\label{eq:ham}
\end{equation}
The shift $|m\rangle\to|m+1\rangle$ leaves $h_0$ unchanged and reverses the sign of $V$. Hence $h(u)$ and $h(-u)$ have the same spectrum, and the potential is even in $u$.

\subsection*{The uniform ring}

I introduce the running waves
\begin{equation}
|\theta\rangle=\frac{1}{\sqrt N}\sum_m e^{i\theta m}|m\rangle,
\qquad \theta=\theta_j=\frac{2\pi j}{N},
\end{equation}
where periodicity requires $j$ to be an integer, counted modulo $N$. Acting on such a wave, $h_0$ multiplies each amplitude by $-t(e^{i\theta}+e^{-i\theta})$, so
\begin{equation}
h_0|\theta\rangle=-2t\cos\theta\,|\theta\rangle .
\end{equation}
A level is negative when $|\theta|<\pi/2$, that is, when $|j|<N/4=n+\tfrac12$. No level lies at zero, because $N/4$ is not an integer. The negative levels are $j=-n,\dots,n$, and there are $2n+1=N/2$ of them. The $N$ electrons fill them completely, so the ground state $\Psi_0$ is a nondegenerate closed shell. From here on, $\sum_j$ runs over these occupied values.

The highest occupied pair has $\theta=\pm\theta_n$, where
\begin{equation}
\theta_n=\frac{2\pi n}{4n+2}=\frac{\pi}{2}-\frac{\pi}{N}.
\end{equation}
Every occupied level therefore satisfies $\cos\theta_j\ge\sin(\pi/N)>0$, which allows me to divide by $\cos\theta_j$ below.

\subsection*{The alternating ring}

Site $m$ is joined to $m+1$ by bond $m$ and to $m-1$ by bond $m-1$, and these two bonds enter $V$ with opposite signs. The amplitude of $V|\theta\rangle$ on site $m$ is then
\begin{equation}
\langle m|V|\theta\rangle
=\frac{a(-1)^m}{\sqrt N}\left(e^{i\theta(m+1)}-e^{i\theta(m-1)}\right)
=2ia\sin\theta\,\frac{e^{i(\theta+\pi)m}}{\sqrt N},
\end{equation}
where I used $(-1)^m=e^{i\pi m}$. In other words,
\begin{equation}
V|\theta\rangle=2ia\sin\theta\,|\theta+\pi\rangle .
\label{eq:V}
\end{equation}
The value $\theta_j+\pi$ is allowed, since it corresponds to the integer $j+N/2$. Its level, $+2t\cos\theta_j$, is empty when $\theta_j$ is occupied. The distortion thus pairs each occupied orbital with one empty orbital, and the $N/2$ pairs exhaust the basis. In the basis $|\theta\rangle$, $|\theta+\pi\rangle$ each pair has the Hamiltonian
\begin{equation}
h_\theta=
\begin{pmatrix}
-2t\cos\theta & -2iau\sin\theta\\
2iau\sin\theta & 2t\cos\theta
\end{pmatrix}.
\end{equation}
The trace vanishes and the determinant is $-4(t^2\cos^2\theta+a^2u^2\sin^2\theta)$, so the eigenvalues are
\begin{equation}
\varepsilon_\pm(\theta)=\pm2t\sqrt{\cos^2\theta+\eta^2\sin^2\theta},
\qquad \eta=\frac{au}{t}.
\label{eq:levels}
\end{equation}

The radicand equals $\eta^2+(1-\eta^2)\cos^2\theta$. For $|\eta|<1$ it is smallest at $\theta=\pm\theta_n$, and the gap between the lower and the upper set of levels is
\begin{equation}
\Delta(\eta)=4t\sqrt{\sin^2\frac{\pi}{N}+\eta^2\cos^2\frac{\pi}{N}} .
\label{eq:gap}
\end{equation}
This gap is positive throughout the allowed range. The ground state therefore remains a closed shell, with two electrons in each level $\varepsilon_-(\theta_j)$, and the $\pi$ energy is
\begin{equation}
E_\pi=-4t\sum_j\sqrt{\cos^2\theta_j+\eta^2\sin^2\theta_j}.
\label{eq:Epi}
\end{equation}
The adiabatic potential is $E=E_\sigma+E_\pi$.

\subsection*{The threshold}

I write each root in \eqref{eq:Epi} as $\cos\theta_j\sqrt{1+\eta^2\tan^2\theta_j}$ and use $\sqrt{1+z}=1+z/2-z^2/8+\dots$ The largest value of $|\tan\theta_j|$ is $\cot(\pi/N)$, so all the series converge for $|\eta|<\tan(\pi/N)$. They give
\begin{equation}
E_\pi(u)-E_\pi(0)=-\frac{2a^2u^2}{t}\,S_N+\frac{a^4u^4}{2t^3}\,Q_N+O(u^6),
\label{eq:expansion}
\end{equation}
with the two positive sums
\begin{equation}
S_N=\sum_{j=-n}^{n}\frac{\sin^2\theta_j}{\cos\theta_j},
\qquad
Q_N=\sum_{j=-n}^{n}\frac{\sin^4\theta_j}{\cos^3\theta_j}.
\label{eq:sums}
\end{equation}
The $\pi$ electrons thus favour alternation at every ring size, and the $\sigma$ frame opposes it at the same order in $u$. Adding \eqref{eq:sigma} and differentiating twice, I obtain the curvature of the potential at the uniform geometry:
\begin{equation}
K=\left.\frac{d^2E}{du^2}\right|_{u=0}=Nk-\frac{4a^2}{t}\,S_N .
\label{eq:K}
\end{equation}
The uniform ring is unstable when $K<0$, that is, when
\begin{equation}
\boxed{\;\frac{4a^2S_N}{t}>Nk\;}
\label{eq:threshold}
\end{equation}
To separate the bond parameters from the ring size, I define
\begin{equation}
\lambda=\frac{4a^2}{tk},\qquad \lambda_c(N)=\frac{N}{S_N},
\label{eq:lambda}
\end{equation}
so that \eqref{eq:threshold} reads $\lambda>\lambda_c(N)$.

For $N=6$ the occupied angles are $0$ and $\pm\pi/3$. The first contributes nothing to $S_6$, and each of the other two contributes $(3/4)/(1/2)=3/2$. Hence $S_6=3$ and $\lambda_c(6)=2$: the six-membered ring alternates when $2a^2/t>k$.

\subsection*{The same threshold as a pseudo-Jahn--Teller effect}

Let $\hat V$ be the sum of $V$ over all electrons. By \eqref{eq:V}, $V$ has no diagonal elements between running waves, so $\langle\Psi_0|\hat V|\Psi_0\rangle=0$ and there is no force at $u=0$. For a nondegenerate ground state and a Hamiltonian linear in $u$, second-order perturbation theory gives
\begin{equation}
K=K_0+K_v,\qquad K_0=Nk,\qquad
K_v=-2\sum_{s\ne0}\frac{|\langle\Psi_s|\hat V|\Psi_0\rangle|^2}{E_s-E_0},
\label{eq:pjt}
\end{equation}
where $\Psi_s$ and $E_s$ are the $\pi$-electron eigenstates and energies of the uniform ring.

The operator $\hat V$ moves one electron at a time and does not act on spin. It therefore connects $\Psi_0$ with the singlets $\Phi_j$ in which one electron has been moved from $\theta_j$ to $\theta_j+\pi$. Each such singlet is a sum of two determinants, one for each spin, with coefficients $1/\sqrt2$. Each determinant contributes the matrix element in \eqref{eq:V}, so the coupling constant $F_j=\langle\Phi_j|\hat V|\Psi_0\rangle$ and the excitation energy $\Delta_j$ are
\begin{equation}
F_j=2\sqrt2\,ia\sin\theta_j,\qquad \Delta_j=4t\cos\theta_j .
\label{eq:F}
\end{equation}
Inserting them in \eqref{eq:pjt}, I find
\begin{equation}
K_v=-2\sum_j\frac{8a^2\sin^2\theta_j}{4t\cos\theta_j}=-\frac{4a^2}{t}\,S_N ,
\end{equation}
in agreement with \eqref{eq:K}. Condition \eqref{eq:threshold} is therefore the pseudo-Jahn--Teller condition $|K_v|>K_0$: mixing with excited states across a finite gap outweighs the stiffness of the frame.

The two frontier excitations, $j=\pm n$, have both the largest coupling and the smallest excitation energy. Their part of $S_N$ is
\begin{equation}
S_N^{\mathrm{fr}}=\frac{2\cos^2(\pi/N)}{\sin(\pi/N)} .
\label{eq:frontier}
\end{equation}

\subsection*{The minimum at finite distortion}

The sign of $K$ settles local stability. To locate the lowest point of the potential over the whole range $|\eta|<1$, I return to \eqref{eq:Epi} and use $w=\eta^2$ as the variable. The $\sigma$ energy becomes $2Ntw/\lambda$, and
\begin{equation}
E=2t\left[\frac{Nw}{\lambda}-2\sum_j\sqrt{\cos^2\theta_j+w\sin^2\theta_j}\right].
\label{eq:E}
\end{equation}
Its derivative is
\begin{equation}
\frac{dE}{dw}=2t\left[\frac{N}{\lambda}-G(w)\right],
\qquad
G(w)=\sum_j\frac{\sin^2\theta_j}{\sqrt{\cos^2\theta_j+w\sin^2\theta_j}} .
\label{eq:G}
\end{equation}
Each term of $G$ with $j\ne0$ decreases strictly with $w$, so $G$ does too. It starts at $G(0)=S_N$ and ends at $G(1)=\sum_j\sin^2\theta_j=N/4$. The last equality follows from $\sin^2\theta=(1-\cos2\theta)/2$, because the numbers $e^{2i\theta_j}$ are the $(2n+1)$th roots of unity and sum to zero. In particular $S_N>N/4$, or $\lambda_c<4$.

Three cases follow. If $\lambda\le\lambda_c$, then $dE/dw>0$ for all $w>0$, and the uniform ring is the single minimum along $u$. If $\lambda_c<\lambda<4$, the derivative changes sign once, from negative to positive, at the root of
\begin{equation}
G(\eta_0^2)=\frac{N}{\lambda}.
\label{eq:root}
\end{equation}
The potential is then a symmetric double well with minima at $u=\pm u_0$, where $u_0=t\eta_0/a$; the two minima differ by the exchange of long and short bonds. If $\lambda\ge4$, the energy falls all the way to $|\eta|=1$, the boundary set by premise 4. I therefore restrict the result to $\lambda<4$, where \eqref{eq:threshold} is both necessary and sufficient for an alternating minimum.

Near threshold I expand $G(w)=S_N-Q_Nw/2+O(w^2)$ in \eqref{eq:root}. To first order in $\lambda-\lambda_c$ this gives
\begin{equation}
\eta_0^2=\frac{2S_N}{Q_N}\,\frac{\lambda-\lambda_c}{\lambda_c}.
\end{equation}
The alternation thus grows continuously from zero, as the square root of $\lambda-\lambda_c$.

\subsection*{Large rings}

Using $\sin^2\theta=1-\cos^2\theta$, I split the sum into two:
\begin{equation}
S_N=\sum_j\frac{1}{\cos\theta_j}-\sum_j\cos\theta_j .
\label{eq:split}
\end{equation}
The second sum is the real part of a geometric series. With $(2n+1)\pi/N=\pi/2$ it is
\begin{equation}
\sum_j\cos\theta_j=\frac{\sin[(2n+1)\pi/N]}{\sin(\pi/N)}
=\frac{1}{\sin(\pi/N)}=\frac{N}{\pi}\,[1+o(1)],
\label{eq:cos}
\end{equation}
where $o(1)$ denotes a term that vanishes as $N\to\infty$.

In the first sum I put $l=j+n$ and $x_l=\theta_j+\pi/2=(2l+1)\pi/N$, with $l=0,\dots,N/2-1$. Then $\cos\theta_j=\sin x_l$, and the $x_l$ are the midpoints of $N/2$ intervals of width $2\pi/N$ that cover $[0,\pi]$. I separate the poles at the two ends by writing
\begin{equation}
\frac{1}{\sin x}=\frac1x+\frac{1}{\pi-x}+g(x),
\end{equation}
where $g$ extends continuously to the closed interval.

The points $x_l$ are symmetric about $\pi/2$, so the two pole terms give equal sums. In terms of the harmonic numbers $H_p=\sum_{q=1}^{p}1/q=\ln p+\gamma+o(1)$, with $\gamma$ Euler's constant, together they give
\begin{equation}
\frac{2N}{\pi}\sum_{l=0}^{N/2-1}\frac{1}{2l+1}
=\frac{2N}{\pi}\left(H_N-\tfrac12H_{N/2}\right)
=\frac{N}{\pi}\,[\ln(2N)+\gamma+o(1)].
\label{eq:poles}
\end{equation}
Because $g$ is continuous, the Riemann sum $(2\pi/N)\sum_l g(x_l)$ tends to
\begin{equation}
\int_0^\pi g(x)\,dx
=\left[\ln\frac{(\pi-x)\tan(x/2)}{x}\right]_{x\to0}^{x\to\pi}
=\ln\frac2\pi-\ln\frac\pi2=2\ln\frac2\pi .
\end{equation}
Hence $\sum_l g(x_l)=(N/\pi)[\ln(2/\pi)+o(1)]$. Adding this to \eqref{eq:poles} and subtracting \eqref{eq:cos}, I arrive at
\begin{equation}
S_N=\frac{N}{\pi}\left[\ln\frac{4N}{\pi}+\gamma-1+o(1)\right].
\label{eq:asym}
\end{equation}

The leading growth is $(N/\pi)\ln N$, whereas the stiffness of the frame grows as $N$. Consequently $\lambda_c(N)\to0$, and for any fixed $t$, $a$ and $k$ all sufficiently large $4n+2$ rings are unstable against alternation. The frontier part \eqref{eq:frontier} cannot produce this behaviour by itself, since $S_N^{\mathrm{fr}}/N$ tends to the finite limit $2/\pi$. The logarithm comes from the whole sequence of excitations in \eqref{eq:poles}, whose weights fall off as $1/(2l+1)$.

Dropping the remainder in \eqref{eq:asym} and setting $S_N=N/\lambda$, I obtain an estimate of the size at which the threshold is crossed:
\begin{equation}
N_*=\frac{\pi}{4}\exp\left(1-\gamma+\frac{\pi}{\lambda}\right).
\label{eq:Nstar}
\end{equation}

\subsection*{Illustration: a model of [18]annulene}

I represent [18]annulene by a ring with $N=18$, $n=4$, that obeys the five premises. I assume the round parameters $t=2.5$~eV, $a=5$~eV/\AA\ and $k=30$~eV/\AA$^2$, so the numbers that depend on them are properties of this model. They give $\lambda=1.33$.

The occupied angles are $\theta_j=j\pi/9$ with $|j|\le4$. The orbital $j=0$ is not coupled, and the others contribute as follows.

\begin{center}
\begin{tabular}{cccc}
\hline
$j$ & $|\theta_j|$ & $\Delta_j$ (eV) & contribution of the pair to $S_{18}$\\
\hline
$\pm1$ & $\pi/9$ & 9.40 & 0.249\\
$\pm2$ & $2\pi/9$ & 7.66 & 1.079\\
$\pm3$ & $\pi/3$ & 5 & 3.000\\
$\pm4$ & $4\pi/9$ & 1.74 & 11.170\\
\hline
\end{tabular}
\end{center}

The sum is $S_{18}=15.50$; formula \eqref{eq:asym} without its remainder gives 15.52. The threshold is $\lambda_c(18)=1.16$, which lies below $\lambda$, so the model ring alternates. Equivalently, at the assumed $t$ and $a$ it would take a force constant of at least $4a^2S_{18}/(18t)=34.4$~eV/\AA$^2$ to keep the bonds equal.

For the smaller rings the thresholds are $\lambda_c(6)=2$, $\lambda_c(10)=1.49$ and $\lambda_c(14)=1.28$. With the same parameters, the rings with $N=6$ and $N=10$ stay uniform and the ring with $N=14$ is the first to alternate. The estimate \eqref{eq:Nstar}, $N_*=12.6$, falls between 10 and 14.

For $N=18$ the two parts of the curvature are $K_0=540$~eV/\AA$^2$ and $K_v=-620$~eV/\AA$^2$, which leave $K=-80$~eV/\AA$^2$. The frontier excitations supply 72\% of $K_v$, or $-447$~eV/\AA$^2$. This is smaller in magnitude than $K_0$, so the higher excitations are needed to make this ring unstable.

Solving \eqref{eq:root} gives $\eta_0=0.120$ and $u_0=0.060$~\AA. By \eqref{eq:gap}, the distortion widens the orbital gap from 1.74~eV to 2.10~eV. At either minimum the long and short bonds of the model differ by $2u_0=0.12$~\AA, and by \eqref{eq:E} the energy lies 65~meV below that of the uniform ring.